**Mössbauer isomer shift from the electrostatic energy of a finite nucleus**

A nucleus of charge Ze and mean square radius ⟨r²⟩ in a constant electron density ρ is raised by Ze²ρ⟨r²⟩/6ε0 relative to a point charge, so the isomer shift is δ = (Ze²/6ε0) Δ⟨r²⟩ (ρ_A − ρ_S) and v = cδ/E_γ, with A the absorber, S the source, Δ⟨r²⟩ excited minus ground, and v > 0 for an approaching source. The program asserts the level formula symbolically for a uniform sphere and by direct Coulomb quadrature for ellipsoidal, Gaussian and Fermi nuclei, and it asserts that an outside charge acts through the quadrupole moment to within 1%, averages to zero over directions, and has no size effect on a spherical nucleus. It solves the 1s Schrödinger and Dirac problems with a uniform nucleus and asserts that the formula errs by order ZR/a0 in the first case, with the error halving when R halves, and by 0.1 to 0.3 times (Zα)² in the second, where a Hellmann–Feynman integral over the true density matches the exact level difference. It also asserts that level energies from quadrature and the maximum of a numerical overlap of two Lorentzians with the exact Doppler factor reproduce δ and v. With rough nuclear inputs (14 keV and −0.02 fm² for 57Fe, 24 keV and +0.007 fm² for 119Sn) and a model density difference of +3 a0⁻³, the output shows v = −0.68 mm/s and +0.27 mm/s. The Dirac central 1s density exceeds Z³/πa0³ by factors 1.26 and 2.14, and the exact Dirac differences are 0.992 and 0.973 of the formula values. The signs of Δ⟨r²⟩ are inputs, not results.

## Numerical verification

```python
# Moessbauer isomer shift from the electrostatic energy of a finite nucleus.
# Result under test: a nucleus of charge Z e and mean square radius r2 in a constant
# electron number density rho is raised, relative to a point nucleus, by
#   dE = Z e^2 rho r2 / (6 eps0).
# Isomer shift: delta = Z e^2 (r2_exc - r2_gnd)(rho_A - rho_S)/(6 eps0), v = c delta/E_gamma,
# A absorber, S source, v > 0 when the source approaches. a = Z*alpha (fine structure).
# One-electron checks use hbar = m = c = 1 (length: reduced Compton wavelength).
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from numpy.polynomial.legendre import leggauss

mp.mp.dps = 30
a0 = sc.physical_constants['Bohr radius'][0]
alpha = mp.mpf(sc.alpha)
mc2_eV = mp.mpf(sc.m_e) * sc.c**2 / sc.e
compton_fm = mp.mpf(sc.hbar) / (mp.mpf(sc.m_e) * sc.c) * mp.mpf(10)**15

def formula_eV(Z, rho_a0, r2_fm2):
    return Z * mp.mpf(sc.e) / (6 * sc.epsilon_0) * rho_a0 / mp.mpf(a0)**3 * r2_fm2 * mp.mpf(10)**-30

def gauss(n, lo, hi):
    x, w = leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2

# ---- symbolic: Laplacian of r^2, and the uniform sphere built from shells
x, y, z = sp.symbols('x y z', real=True)
assert sum(sp.diff(x**2 + y**2 + z**2, q, 2) for q in (x, y, z)) == 6
r, s, R = sp.symbols('r s R', positive=True)
n0 = 3 / (4 * sp.pi * R**3)
V_in = -(sp.integrate(4*sp.pi*s**2*n0, (s, 0, r)) / r + sp.integrate(4*sp.pi*s*n0, (s, r, R)))
r2_uni = sp.integrate(4*sp.pi*s**4*n0, (s, 0, R))
assert sp.simplify(V_in + (3 - r**2/R**2) / (2*R)) == 0
assert sp.simplify(r2_uni - 3*R**2/5) == 0
assert sp.simplify(sp.integrate(sp.expand(4*sp.pi*r**2*(V_in + 1/r)), (r, 0, R))
                   - 2*sp.pi/3*r2_uni) == 0

# ---- ellipsoidal nucleus in a uniform electron ball, direct Coulomb integral
def ellipsoid(sa, sc_):
    t, wt = gauss(12, 0, 1); m, wm = gauss(16, -1, 1)
    ph = np.arange(24) * 2*np.pi / 24
    T, M, P = np.meshgrid(t, m, ph, indexing='ij')
    W = (3*t**2*wt)[:, None, None] * (wm/2)[None, :, None] * np.ones_like(P) / 24
    S = np.sqrt(1 - M**2)
    return (sa*T*S*np.cos(P)).ravel(), (sa*T*S*np.sin(P)).ravel(), (sc_*T*M).ravel(), W.ravel()

def ball_potential(rad, b=20.0):
    # integral of 1/distance over the ball along rays leaving the field point
    m, wm = gauss(40, -1, 1)
    L = -rad[:, None]*m + np.sqrt(b*b - rad[:, None]**2 * (1 - m*m))
    return 2*np.pi * (L**2/2) @ wm

X, Y, Zc, W = ellipsoid(4.0, 6.0)
rad = np.sqrt(X*X + Y*Y + Zc*Zc)
ratio_ell = (ball_potential(np.zeros(1))[0] - W @ ball_potential(rad)) / (2*np.pi/3 * (W @ rad**2))
assert abs(ratio_ell - 1) < 1e-9
print(f"ellipsoid 4,4,6 fm: direct/formula = {ratio_ell:.9f}")

# ---- charge outside the nucleus: mainly the traceless quadrupole, zero on average
D = 60.0
cu, wu = gauss(16, -1, 1)
def outside(Xp, Yp, Zp, Wp):
    return np.array([Wp @ (1/np.sqrt((Xp - D*np.sqrt(1-c*c))**2 + Yp**2 + (Zp - D*c)**2)) - 1/D
                     for c in cu])
ext = outside(X, Y, Zc, W)
quadrupole = (W @ (3*Zc**2 - rad**2)) * (3*cu**2 - 1)/2 / (2*D**3)
assert np.max(abs(ext - quadrupole)) < 0.01 * np.max(abs(quadrupole))  # rest: hexadecapole
assert abs(wu @ ext) / 2 < 1e-13 and np.max(abs(ext)) > 1e-5
assert np.max(abs(outside(*ellipsoid(5.0, 5.0)))) < 1e-13

# ---- electron's view: volume integral of V_finite - V_point for smooth nuclei
shapes = {'Gaussian': lambda q: np.exp(-q*q/18.0), 'Fermi': lambda q: 1/(1 + np.exp((q-5.0)/0.5))}
for name, f in shapes.items():
    I = lambda p, lo, hi: quad(lambda q: 4*np.pi*q**p*f(q), lo, hi,
                               epsabs=1e-10, epsrel=1e-11, limit=200)[0]
    norm = I(2, 0, 25); r2 = I(4, 0, 25) / norm; total = 0.0
    for k in range(5):
        for q, w in zip(*gauss(20, 5.0*k, 5.0*k + 5)):
            total += w * 4*np.pi*q*q * (1/q - (I(2, 0, q)/q + I(1, q, 25)) / norm)
    ratio = total / (2*np.pi/3 * r2)
    assert abs(ratio - 1) < 1e-7
    print(f"{name} nucleus: direct/formula = {ratio:.9f}")

# ---- exact 1s levels with a uniform nucleus
NT = 44
def schroedinger_shift(a, Rn):
    est = mp.mpf(2)/5 * a**4 * Rn**2
    V0, V2 = -3*a/(2*Rn), a/(2*Rn**3)
    def F(t):
        E = -a*a/2 + t*est
        c = [mp.mpf(0)] * NT; c[1] = mp.mpf(1)
        for n in range(3, NT):
            c[n] = (2*(V0 - E)*c[n-2] + (2*V2*c[n-4] if n >= 5 else 0)) / (n*(n-1))
        u = sum(c[n]*Rn**n for n in range(NT)); du = sum(n*c[n]*Rn**(n-1) for n in range(1, NT))
        lam = mp.sqrt(-2*E); p = 2*lam*Rn; A = 1 - a/lam
        U = mp.hyperu(A, 2, p)
        uo = p*U; duo = 2*lam*((1 - p/2)*U - p*A*mp.hyperu(A+1, 3, p))
        return (du*uo - u*duo) / p
    return mp.findroot(F, (mp.mpf('0.9'), mp.mpf('1.1'))) * est

def dirac_inside(a, Rn, eps):
    V0, V2 = -3*a/(2*Rn), a/(2*Rn**3)
    p = [mp.mpf(0)] * NT; q = [mp.mpf(0)] * NT; p[1] = mp.mpf(1)
    for n in range(2, NT):
        p[n] = ((eps+1-V0)*q[n-1] - (V2*q[n-3] if n >= 3 else 0)) / (n-1)
        q[n] = (-(eps-1-V0)*p[n-1] + (V2*p[n-3] if n >= 3 else 0)) / (n+1)
    return lambda rr: (mp.polyval(p[::-1], rr), mp.polyval(q[::-1], rr))

def dirac_outside(a, eps, rr):
    g = mp.sqrt(1 - a*a); lam = mp.sqrt(1 - eps*eps); p = 2*lam*rr; A = g - a*eps/lam
    Q1 = mp.hyperu(A, 2*g+1, p)
    Q2 = -(-p*A*mp.hyperu(A+1, 2*g+2, p) + A*Q1) / (-1 - a/lam)
    F = mp.exp(-p/2) * p**g
    return mp.sqrt(1+eps)*F*(Q1+Q2), -mp.sqrt(1-eps)*F*(Q1-Q2)

def dirac_energy(a, Rn):
    g = mp.sqrt(1 - a*a); est = mp.mpf(2)/5 * a**4 * Rn**2
    def F(t):
        eps = g + t*est
        P, Q = dirac_inside(a, Rn, eps)(Rn); Po, Qo = dirac_outside(a, eps, Rn)
        return (Q*Po - P*Qo) / (a * Rn**2)
    return g + mp.findroot(F, (mp.mpf(1), mp.mpf(2))) * est

def dirac_density(a, Rn, eps):
    ins = dirac_inside(a, Rn, eps)
    d = lambda rr: ins(rr)[0]**2 + ins(rr)[1]**2
    scale = ins(Rn)[0] / dirac_outside(a, eps, Rn)[0]
    N = mp.mpf(0); slope = mp.mpf(0)
    for t, w in zip(*gauss(16, 0, 1)):
        rr = Rn * mp.mpf(t); val = d(rr) * w * Rn
        N += val; slope += val * 3*a/(2*Rn**2) * (1 - mp.mpf(t)**2)   # density times dV/dR
    top = float(mp.log(50 / (2*mp.sqrt(1 - eps*eps)*Rn)))
    for t, w in zip(*gauss(100, 0, top)):
        rr = Rn * mp.exp(t); Po, Qo = dirac_outside(a, eps, rr)
        N += scale**2 * (Po*Po + Qo*Qo) * rr * w
    return 1/(4*mp.pi*N), d(Rn)/Rn**2, slope/N

def level_by_quadrature_eV(Z, rho_a0, R_fm):
    vol = mp.quad(lambda q: 4*mp.pi*(q - q*q*(3 - q*q/R_fm**2)/(2*R_fm)), [0, R_fm])
    return Z * alpha * compton_fm * mc2_eV * vol * rho_a0 * (alpha/compton_fm)**3

def overlap(d):
    f = lambda e: 1/(((e - d)**2 + 0.25) * (e*e + 0.25))
    lo, hi = min(d, 0.0), max(d, 0.0)
    return sum(quad(f, p, q, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
               for p, q in ((-np.inf, lo), (lo, hi), (hi, np.inf)))

drho, width = mp.mpf(3), 10e-9
print(f"model rho_A - rho_S = {float(drho):+.1f} a0^-3, line width = {width*1e9:.0f} neV")
print(f"a0 = {a0*1e15:.1f} fm; rough radius rule R = 1.2 A^(1/3) fm")
velocity = {}
for name, Z, A, Eg, dr2 in (('57Fe', 26, 57, 14e3, '-0.02'), ('119Sn', 50, 119, 24e3, '0.007')):
    dr2 = mp.mpf(dr2); a = Z * alpha
    Rg = mp.mpf('1.2') * mp.cbrt(A); r2g = 3*Rg**2/5; Re = mp.sqrt(5*(r2g + dr2)/3)
    rg, re = Rg/compton_fm, Re/compton_fm
    rho_nr = Z**3/mp.pi; ZR = Z*Rg*1e-15/a0
    # Schroedinger
    sg = schroedinger_shift(a, rg)
    rat_s = sg*mc2_eV / formula_eV(Z, rho_nr, r2g)
    rat_half = schroedinger_shift(a, rg/2)*mc2_eV / formula_eV(Z, rho_nr, r2g/4)
    rat_ds = (schroedinger_shift(a, re) - sg)*mc2_eV / formula_eV(Z, rho_nr, dr2)
    assert 0.5*ZR < 1 - rat_s < 2*ZR and abs(rat_ds - 1) < 3*ZR
    assert abs((1 - rat_s)/(1 - rat_half) - 2) < 0.15      # next order: ZR ln(ZR)
    # Dirac
    eg = dirac_energy(a, rg); exact = (dirac_energy(a, re) - eg) * mc2_eV
    rho0, edge, slope = dirac_density(a, rg, eg)
    rho_d = rho0 / alpha**3
    rat_d = exact / formula_eV(Z, rho_d, dr2)
    hellmann = slope / (6*rg/5) * dr2/compton_fm**2 * mc2_eV
    assert abs(hellmann/exact - 1) < 3e-4                  # relative error: first order in dR/R
    assert 0.1*a*a < 1 - rat_d < 0.3*a*a and edge < 1 and rho_d > rho_nr
    assert mp.sign(exact) == mp.sign(dr2)
    # worked example: levels by quadrature, dip of the simulated spectrum
    rhoS = 2*rho_d; rhoA = rhoS + drho
    gap = lambda rho: level_by_quadrature_eV(Z, rho, Re) - level_by_quadrature_eV(Z, rho, Rg)
    dS, dA = gap(rhoS), gap(rhoA)
    delta = formula_eV(Z, drho, dr2)
    assert abs((dA - dS)/delta - 1) < 1e-7
    dRR = Re/Rg - 1
    assert abs(formula_eV(Z, drho, 6*Rg**2*dRR/5)/delta - 1) < abs(dRR)
    ES, off = float(Eg + dS), float(dS - dA)
    detune = lambda v: (ES*np.expm1(np.arctanh(v*1e-3/sc.c)) + off) / width
    v_dip = minimize_scalar(lambda v: -overlap(detune(v)), bounds=(-2, 2), method='bounded',
                            options={'xatol': 1e-8}).x
    v = float(delta) / Eg * sc.c * 1e3
    assert abs(v_dip - v) < 1e-4
    velocity[name] = v_dip
    print(f"--- {name}: Z = {Z}, A = {A}")
    print(f"rough input: E_gamma = {Eg/1e3:.0f} keV, d<r2> = {float(dr2):+.3f} fm^2")
    print(f"R = {float(Rg):.3f} fm, <r2> ground = {float(r2g):.3f} fm^2")
    print(f"dR/R = {float(dRR):+.3e}")
    print(f"Ze^2/(6 eps0) = {float(formula_eV(Z, 1, 1))*1e9:.1f} neV per (fm^2 a0^-3)")
    print(f"extra density lifts ground by {float(level_by_quadrature_eV(Z, drho, Rg))*1e9:.1f} neV")
    print(f"extra density lifts excited by {float(level_by_quadrature_eV(Z, drho, Re))*1e9:.1f} neV")
    print(f"delta = {float(delta)*1e9:+.2f} neV, delta/E_gamma = {float(delta)/Eg:+.2e}")
    print(f"1 mm/s = {Eg*1e-3/sc.c*1e9:.2f} neV")
    print(f"calibration alpha = {v/float(drho):+.4f} mm/s per a0^-3")
    print(f"v formula = {v:+.4f} mm/s, v dip = {v_dip:+.4f} mm/s")
    print(f"model rho_S = {float(rhoS):.0f} a0^-3, its gap shift = {float(dS)*1e6:+.1f} ueV")
    print(f"Z R/a0 = {float(ZR):.3e}, (Z alpha)^2 = {float(a*a):.4f}")
    print(f"Schroedinger 1s shift = {float(sg*mc2_eV):.5f} eV")
    print(f"exact/formula: R {float(rat_s):.5f}, R/2 {float(rat_half):.5f}, change {float(rat_ds):.5f}")
    print(f"1s density: Z^3/pi {float(rho_nr):.0f}, Dirac {float(rho_d):.0f} a0^-3")
    print(f"relativistic factor = {float(rho_d/rho_nr):.3f}, rho(R)/rho(0) = {float(edge):.4f}")
    print(f"Dirac E(Re)-E(Rg) = {float(exact)*1e6:+.3f} ueV")
    print(f"Dirac exact/formula = {float(rat_d):.4f}, deficit/(Z alpha)^2 = {float((1-rat_d)/a**2):.3f}")
    print(f"Hellmann-Feynman/exact = {float(hellmann/exact):.5f}")

assert velocity['57Fe'] < 0 < velocity['119Sn']
print("checks complete")
```

Running it gives:

```
ellipsoid 4,4,6 fm: direct/formula = 1.000000000
Gaussian nucleus: direct/formula = 1.000000000
Fermi nucleus: direct/formula = 1.000000000
model rho_A - rho_S = +3.0 a0^-3, line width = 10 neV
a0 = 52917.7 fm; rough radius rule R = 1.2 A^(1/3) fm
--- 57Fe: Z = 26, A = 57
rough input: E_gamma = 14 keV, d<r2> = -0.020 fm^2
R = 4.618 fm, <r2> ground = 12.797 fm^2
dR/R = -7.818e-04
Ze^2/(6 eps0) = 529.2 neV per (fm^2 a0^-3)
extra density lifts ground by 20314.1 neV
extra density lifts excited by 20282.4 neV
delta = -31.75 neV, delta/E_gamma = -2.27e-12
1 mm/s = 46.70 neV
calibration alpha = -0.2266 mm/s per a0^-3
v formula = -0.6799 mm/s, v dip = -0.6799 mm/s
model rho_S = 14129 a0^-3, its gap shift = -149.5 ueV
Z R/a0 = 2.269e-03, (Z alpha)^2 = 0.0360
Schroedinger 1s shift = 0.03777 eV
exact/formula: R 0.99711, R/2 0.99856, change 0.99566
1s density: Z^3/pi 5595, Dirac 7064 a0^-3
relativistic factor = 1.263, rho(R)/rho(0) = 0.9835
Dirac E(Re)-E(Rg) = -74.183 ueV
Dirac exact/formula = 0.9923, deficit/(Z alpha)^2 = 0.215
Hellmann-Feynman/exact = 0.99998
--- 119Sn: Z = 50, A = 119
rough input: E_gamma = 24 keV, d<r2> = +0.007 fm^2
R = 5.902 fm, <r2> ground = 20.903 fm^2
dR/R = +1.674e-04
Ze^2/(6 eps0) = 1017.6 neV per (fm^2 a0^-3)
extra density lifts ground by 63813.1 neV
extra density lifts excited by 63834.5 neV
delta = +21.37 neV, delta/E_gamma = +8.90e-13
1 mm/s = 80.06 neV
calibration alpha = +0.0890 mm/s per a0^-3
v formula = +0.2669 mm/s, v dip = +0.2669 mm/s
model rho_S = 169918 a0^-3, its gap shift = +1210.4 ueV
Z R/a0 = 5.577e-03, (Z alpha)^2 = 0.1331
Schroedinger 1s shift = 0.84031 eV
exact/formula: R 0.99287, R/2 0.99644, change 0.98929
1s density: Z^3/pi 39789, Dirac 84959 a0^-3
relativistic factor = 2.135, rho(R)/rho(0) = 0.9426
Dirac E(Re)-E(Rg) = +588.700 ueV
Dirac exact/formula = 0.9728, deficit/(Z alpha)^2 = 0.205
Hellmann-Feynman/exact = 1.00001
checks complete
```
